**Fano factors 1/3, 1/4 and 1/2 from transmission-eigenvalue densities**

At zero temperature the shot-noise Fano factor is F = ⟨ΣT(1−T)⟩/⟨ΣT⟩, where T are the eigenvalues of t†t, and it equals [1−(1+s)⁻³]/3 for a diffusive wire at large N, N₁N₂/((N₁+N₂)²−1) for a chaotic cavity without time-reversal symmetry, and (1−T₀)/2 with √T₀ = Γ/(2−Γ) for a symmetric double barrier. Here s = L/l is the wire length in mean free paths, N, N₁, N₂ are channel numbers, Γ is the transmission of one barrier, g = ⟨ΣT⟩, τ_k = ⟨tr(t†t)^k⟩/N and T = 1/cosh²x. The program asserts that Fock-space enumeration reproduces the product generating function and three cumulants, that quadrature of the three limiting densities gives F = 1/3, 1/4, 1/2 and third-cumulant ratios 1/15, 0, 1/4, and that transfer-matrix phase scans match the density and F for equal barriers and F for unequal ones. For the cavity it asserts agreement of the Legendre density, the Haar fourth moments and Monte Carlo samples with the formulas, and for the wire agreement of the integrated moment equations, the recursion, the series of φ tan φ and a simulated chain of weak scatterers. The output shows the approach to the three limits, a ratio of averages 0.2670 against a mean ratio 0.2917 for the cavity at N = 2, and 0.2525 for the time-reversal-symmetric cavity at N = 40. The simulated chain lies about 0.005 above the wire formula at s = 1 and 2, more than its statistical error and within the allowance made for finite slice strength. For three conductors with g = 20 at 100 µV the noise is 1.65, 1.24 and 2.48 in units of 10⁻²⁶ A²/Hz for wire, cavity and barrier.

## Numerical verification

```python
# Shot-noise Fano factor F = <sum T(1-T)>/<sum T>; T = eigenvalues of t^dagger t (per spin).
# Result under test (zero temperature, elastic coherent transport, g = <sum T>):
#   diffusive wire   rho = g/(2 T sqrt(1-T)),        F = [1-(1+s)^-3]/3 -> 1/3,  s = L/l
#   chaotic cavity   rho = N/(pi sqrt(T(1-T))),      F = N1 N2/((N1+N2)^2-1) -> 1/4
#   double barrier   rho = g/(pi T^1.5 sqrt(1-T)),   F = (1-T0)/2 -> 1/2, sqrt(T0) = Gam/(2-Gam)
# N: channels per lead; Gam: single-barrier transmission; tau_k = <tr (t^dagger t)^k>/N;
# T = 1/cosh(x)^2. Noise S = 2 e I F, conductance G = (2e^2/h) g. SI units in the example.
import itertools
from fractions import Fraction
import numpy as np
import mpmath as mp
import sympy as sp
from scipy.constants import e, h
from scipy.integrate import solve_ivp
from scipy.special import eval_legendre, eval_chebyt

rng = np.random.default_rng(7)
mp.mp.dps = 30

def haar(batch, n):
    z = rng.normal(size=(batch, n, n)) + 1j * rng.normal(size=(batch, n, n))
    q, r = np.linalg.qr(z)
    d = np.diagonal(r, axis1=1, axis2=2)
    return q * (d / np.abs(d))[:, None, :]

def eigen_T(t):
    return np.clip(np.linalg.svd(t, compute_uv=False) ** 2, 1e-300, 1.0)

def fano(T):
    a, b = (T * (1 - T)).sum(1), T.sum(1)
    F = a.mean() / b.mean()
    return F, (a - F * b).std() / b.mean() / np.sqrt(len(a))

# ---- counting statistics from explicit many-fermion amplitudes (3+3 channels, left filled)
S = haar(1, 6)[0]
T = eigen_T(S[None, 3:, :3])[0]
prob = np.zeros(4)
for conf in itertools.combinations(range(6), 3):
    prob[sum(i >= 3 for i in conf)] += abs(np.linalg.det(S[list(conf), :3])) ** 2
n = np.arange(4)
mean = prob @ n
var = prob @ (n - mean) ** 2
assert abs(prob @ np.exp(0.7j * n) - np.prod(1 + T * (np.exp(0.7j) - 1))) < 1e-12
assert abs(mean - T.sum()) < 1e-12 and abs(var - (T * (1 - T)).sum()) < 1e-12
assert abs(prob @ (n - mean) ** 3 - (T * (1 - T) * (1 - 2 * T)).sum()) < 1e-12
print(f"Fock enumeration, 3+3 channels: mean {mean:.6f}, variance {var:.6f} electrons")

# ---- moments of the three limiting densities by quadrature
dens = {"wire": lambda t: 1 / (2 * t * mp.sqrt(1 - t)),
        "cavity": lambda t: 1 / (mp.pi * mp.sqrt(t * (1 - t))),
        "barrier": lambda t: 1 / (mp.pi * t ** 1.5 * mp.sqrt(1 - t))}
claim = {"wire": (1, 2 / 3, 8 / 15, 1 / 3, 1 / 15), "cavity": (1 / 2, 3 / 8, 5 / 16, 1 / 4, 0),
         "barrier": (1, 1 / 2, 3 / 8, 1 / 2, 1 / 4)}
for name, rho in dens.items():
    m = [float(mp.quad(lambda t: t ** k * rho(t), [0, 0.5, 1])) for k in (1, 2, 3)]
    F, C3 = 1 - m[1] / m[0], (m[0] - 3 * m[1] + 2 * m[2]) / m[0]
    assert np.allclose(m + [F, C3], claim[name], atol=1e-9)
    print(f"{name}: m1,m2,m3 = {m[0]:.6f} {m[1]:.6f} {m[2]:.6f}; F = {F:.6f}; C3/C1 = {abs(C3):.6f}")
for X in (1.0, 3.0):
    lo = 1 / mp.cosh(X) ** 2
    F = float(mp.quad(lambda t: t * (1 - t) * dens["wire"](t), [lo, 1])
              / mp.quad(lambda t: t * dens["wire"](t), [lo, 1]))
    assert abs(F - np.tanh(X) ** 2 / 3) < 1e-9
    print(f"wire density cut at x < {X:.0f}: F = {F:.6f}")

# ---- double barrier from 2x2 transfer matrices on a uniform phase grid
def barrier_matrix(G):
    t, r = np.sqrt(G), 1j * np.sqrt(1 - G)
    return np.array([[t - r * r / t, r / t], [-r / t, 1 / t]])

def scan(G1, G2, npts=400000):
    th = np.pi * (np.arange(npts) + 0.5) / npts
    A, B = barrier_matrix(G1), barrier_matrix(G2)
    m22 = B[1, 0] * np.exp(1j * th) * A[0, 1] + B[1, 1] * np.exp(-1j * th) * A[1, 1]
    return 1 / np.abs(m22) ** 2

for G in (0.5, 0.1, 0.01):
    T = scan(G, G)
    T0 = (G / (2 - G)) ** 2
    F = np.mean(T * (1 - T)) / T.mean()
    assert abs(T.mean() - np.sqrt(T0)) < 1e-10 and abs(F - (1 - T0) / 2) < 1e-10
    assert abs(T.min() - T0) < 1e-8
    for cut in (0.2, 0.7):
        exact = mp.quad(lambda t: mp.sqrt(T0) / (mp.pi * t * mp.sqrt((1 - t) * (t - T0))), [cut, 1])
        assert abs(np.mean(T > cut) / float(exact) - 1) < 3e-3   # grid counting error
    print(f"double barrier Gam = {G}: <T> = {T.mean():.6f}, T0 = {T0:.4e}, F = {F:.6f}")
limit = T.mean() * float(mp.quad(dens["barrier"], [0.2, 1]))
assert abs(np.mean(T > 0.2) / limit - 1) < 3e-3
for G1, G2 in ((0.3, 0.1), (0.003, 0.001)):
    T = scan(G1, G2)
    F = np.mean(T * (1 - T)) / T.mean()
    RR = (1 - G1) * (1 - G2)
    assert abs(F - (1 - G1 * G2 * (1 + RR) / (1 - RR) ** 2)) < 1e-9
    print(f"unequal barriers {G1}, {G2}: F = {F:.6f}")
assert abs(F - (G1 ** 2 + G2 ** 2) / (G1 + G2) ** 2) < 2e-3
G, N = 0.1, 100
U = haar(60, N)
F, err = fano(eigen_T(G * np.linalg.solve(np.eye(N) + (1 - G) * U, U)))
assert abs(F - (1 - (G / (2 - G)) ** 2) / 2) < 4 * err and err < 0.01
print(f"double barrier Gam = {G}, {N} Haar-mixed modes: F = {F:.4f} +- {err:.4f}")

# ---- chaotic cavity
nodes, weights = np.polynomial.legendre.leggauss(200)
def kernel(N, x):
    return sum((2 * k + 1) * eval_legendre(k, x) ** 2 for k in range(N))
cheb = {}
for N in (1, 2, 10, 80):
    w = kernel(N, nodes) * weights / 2
    Tn = (1 + nodes) / 2
    F = w @ (Tn * (1 - Tn)) / (w @ Tn)
    assert abs(F - N * N / (4 * N * N - 1)) < 1e-11
    cheb[N] = [abs(w @ eval_chebyt(k, nodes)) / N for k in (2, 4, 6)]
    print(f"cavity Legendre density N = {N}: F = {F:.6f}")
assert max(cheb[80]) < 2e-3 and all(a < b for a, b in zip(cheb[80], cheb[10]))
S = haar(40000, 4)
M = 4
for val, ref in ((abs(S[:, 0, 0]) ** 4, 2 / (M * (M + 1))),
                 (abs(S[:, 0, 0] * S[:, 0, 1]) ** 2, 1 / (M * (M + 1))),
                 ((S[:, 0, 0] * S[:, 1, 0].conj() * S[:, 1, 1] * S[:, 0, 1].conj()).real,
                  -1 / (M * (M * M - 1)))):
    assert abs(val.mean() - ref) < 4 * val.std() / np.sqrt(len(val))
T = eigen_T(S[:, 2:, :2])
F, err = fano(T)
assert abs(F - 4 / 15) < 4 * err and abs(F - 0.25) > 8 * err
for cut in (0.1, 0.35, 0.8):
    xs = -1 + cut * (nodes + 1)
    assert abs(np.mean(T < cut) - (kernel(2, xs) @ weights) * cut / 2 / 2) < 0.008
ratio2 = np.mean((T * (1 - T)).sum(1) / T.sum(1))
assert abs(ratio2 - F) > 8 * err
print(f"cavity Haar N = 2: F = {F:.4f} +- {err:.4f}; mean of ratio {ratio2:.4f}")
S = haar(200, 80)
T = eigen_T(S[:, 40:, :40])
F, err = fano(T)
ratio40 = np.mean((T * (1 - T)).sum(1) / T.sum(1))
assert abs(F - 1600 / 6399) < 4 * err and abs(ratio40 - F) < 1e-3
for cut in (0.05, 0.3, 0.5, 0.9):
    assert abs(np.mean(T < cut) - 2 / np.pi * np.arcsin(np.sqrt(cut))) < 0.01
print(f"cavity Haar N = 40: F = {F:.4f} +- {err:.4f}; mean of ratio {ratio40:.4f}")
F, err = fano(eigen_T(S[:, 20:, :20]))
assert abs(F - 1200 / 6399) < 4 * err
print(f"cavity Haar N1 = 20, N2 = 60: F = {F:.4f} +- {err:.4f}; formula {1200 / 6399:.4f}")
F, err = fano(eigen_T((S.transpose(0, 2, 1) @ S)[:, 40:, :40]))
assert abs(F - 0.25) < 0.5 / 40
print(f"cavity with time reversal, N = 40: F = {F:.4f} +- {err:.4f}")

# ---- diffusive wire: moment hierarchy, its long-wire limit, and a simulated chain
K = 6
def hierarchy(s, tau):
    return [k * (sum(tau[a - 1] * tau[k - a - 1] for a in range(1, k))
                 - sum(tau[a - 1] * tau[k - a] for a in range(1, k + 1))) for k in range(1, K + 1)]
lengths = np.array([1.0, 2.0, 6.0, 10.0, 200.0])
sol = solve_ivp(hierarchy, (0.0, 200.0), np.ones(K), t_eval=lengths,
                rtol=1e-11, atol=1e-13, method="DOP853")
for s, tau in zip(lengths, sol.y.T):
    assert abs(tau[0] * (1 + s) - 1) < 1e-8
    assert abs(1 - tau[1] / tau[0] - (1 - (1 + s) ** -3) / 3) < 1e-8
c = {1: Fraction(1)}
for k in range(2, K + 1):
    c[k] = Fraction(k, 2 * k - 1) * (sum(c[a] * c[k - a] for a in range(1, k))
                                     - sum(c[a] * c[k + 1 - a] for a in range(2, k)))
y = sp.symbols("y")
ser = sp.expand(y * sp.series(sp.asin(y), y, 0, 13).removeO()
                * sp.series(1 / sp.sqrt(1 - y ** 2), y, 0, 13).removeO())
for k in c:
    assert ser.coeff(y, 2 * k) == sp.Rational(c[k].numerator, c[k].denominator)
    assert abs(mp.quad(lambda x: mp.sech(x) ** (2 * k), [0, 2, 10, 40]) - float(c[k])) < 1e-10
    assert abs(mp.quad(lambda t: t ** k * dens["wire"](t), [0, 1]) - float(c[k])) < 1e-10
    assert abs(sol.y[k - 1, -1] * 201 - float(c[k])) < 1e-5
print("wire c_k, k = 1..6:", " ".join(str(c[k]) for k in c))

N, batch, ds = 32, 48, 0.04          # each scatterer has R/Gam = ds, so s = count * ds
Gam = 1 / (1 + ds)
rb = 1j * np.sqrt(1 - Gam)
eye = np.eye(N)
t = np.tile(eye.astype(complex), (batch, 1, 1))
rp = np.zeros_like(t)                # reflection matrix seen from the right
print(f"wire chain: N = {N}, slice ds = {ds}, samples = {batch}")
for count in range(1, 151):
    U = haar(batch, N)               # right-movers are mixed between scatterers
    t, rp = U @ t, U @ rp
    both = np.linalg.solve(eye - rb * rp, np.concatenate([t, rp], axis=2))
    t, rp = np.sqrt(Gam) * both[:, :, :N], rb * eye + Gam * both[:, :, N:]
    if count in (25, 50, 150):
        s = count * ds
        tau = sol.y[:, {25: 0, 50: 1, 150: 2}[count]]
        T = eigen_T(t)
        F, err = fano(T)
        ref = (1 - (1 + s) ** -3) / 3
        assert abs(F - ref) < 4 * err + 0.008      # 0.008 covers finite slice strength
        for k in (1, 2, 3):
            assert abs(np.mean(T ** k) - tau[k - 1]) < 0.04 * tau[0]
        print(f"  s = {s:.0f}: tau1 = {T.mean():.4f} (theory {tau[0]:.4f}), "
              f"F = {F:.4f} +- {err:.4f} (theory {ref:.4f})")
unit = t @ t.conj().transpose(0, 2, 1) + rp @ rp.conj().transpose(0, 2, 1)
assert np.abs(unit - eye).max() < 1e-9
x = np.arccosh(1 / np.sqrt(T))
for x0 in (0.5, 1.0, 2.0):
    frac = (x < x0).sum(1).mean() / (N / (1 + s))
    assert abs(frac - x0) < 0.12
    print(f"  s = {s:.0f}: (number of x < {x0})/g = {frac:.3f}")

# ---- worked example: three conductors of equal conductance
V, Nw, sw, Nc, Nb, Gb = 100e-6, 220, 10, 40, 380, 0.1
Tb = scan(Gb, Gb)
wc, Tn = kernel(Nc, nodes) * weights / 2, (1 + nodes) / 2
cases = {f"wire N = {Nw}, s = {sw}": (Nw * sol.y[0, 3], 1 - sol.y[1, 3] / sol.y[0, 3]),
         f"cavity N = {Nc}": (wc @ Tn, wc @ (Tn * (1 - Tn)) / (wc @ Tn)),
         f"barrier N = {Nb}, Gam = {Gb}": (Nb * Tb.mean(), np.mean(Tb * (1 - Tb)) / Tb.mean())}
G0 = 2 * e ** 2 / h
g = 20.0
I = G0 * g * V
print(f"example: V = {V:.1e} V, 2e^2/h = {G0:.6e} S, g = {g:.0f}, G = {G0 * g:.5e} S")
print(f"example: I = {I:.5e} A, 2eI = {2 * e * I:.5e} A^2/Hz, eV/h = {e * V / h:.4e} 1/s")
for name, (gv, F) in cases.items():
    assert abs(gv - g) < 1e-6
    noise = 2 * e * I * F
    print(f"{name}: g = {gv:.4f}, F = {F:.6f}, S = {noise:.4e} A^2/Hz, "
          f"sqrt(S) = {np.sqrt(noise) * 1e15:.1f} fA/sqrt(Hz)")
print("ALL CHECKS PASSED")
```

Running it gives:

```
Fock enumeration, 3+3 channels: mean 1.644190, variance 0.242877 electrons
wire: m1,m2,m3 = 1.000000 0.666667 0.533333; F = 0.333333; C3/C1 = 0.066667
cavity: m1,m2,m3 = 0.500000 0.375000 0.312500; F = 0.250000; C3/C1 = 0.000000
barrier: m1,m2,m3 = 1.000000 0.500000 0.375000; F = 0.500000; C3/C1 = 0.250000
wire density cut at x < 1: F = 0.193342
wire density cut at x < 3: F = 0.330045
double barrier Gam = 0.5: <T> = 0.333333, T0 = 1.1111e-01, F = 0.444444
double barrier Gam = 0.1: <T> = 0.052632, T0 = 2.7701e-03, F = 0.498615
double barrier Gam = 0.01: <T> = 0.005025, T0 = 2.5252e-05, F = 0.499987
unequal barriers 0.3, 0.1: F = 0.642805
unequal barriers 0.003, 0.001: F = 0.625187
double barrier Gam = 0.1, 100 Haar-mixed modes: F = 0.5012 +- 0.0057
cavity Legendre density N = 1: F = 0.333333
cavity Legendre density N = 2: F = 0.266667
cavity Legendre density N = 10: F = 0.250627
cavity Legendre density N = 80: F = 0.250010
cavity Haar N = 2: F = 0.2670 +- 0.0006; mean of ratio 0.2917
cavity Haar N = 40: F = 0.2499 +- 0.0004; mean of ratio 0.2500
cavity Haar N1 = 20, N2 = 60: F = 0.1875 +- 0.0004; formula 0.1875
cavity with time reversal, N = 40: F = 0.2525 +- 0.0005
wire c_k, k = 1..6: 1 2/3 8/15 16/35 128/315 256/693
wire chain: N = 32, slice ds = 0.04, samples = 48
  s = 1: tau1 = 0.5002 (theory 0.5000), F = 0.2969 +- 0.0009 (theory 0.2917)
  s = 2: tau1 = 0.3317 (theory 0.3333), F = 0.3257 +- 0.0013 (theory 0.3210)
  s = 6: tau1 = 0.1455 (theory 0.1429), F = 0.3246 +- 0.0042 (theory 0.3324)
  s = 6: (number of x < 0.5)/g = 0.538
  s = 6: (number of x < 1.0)/g = 1.025
  s = 6: (number of x < 2.0)/g = 1.992
example: V = 1.0e-04 V, 2e^2/h = 7.748092e-05 S, g = 20, G = 1.54962e-03 S
example: I = 1.54962e-07 A, 2eI = 4.96552e-26 A^2/Hz, eV/h = 2.4180e+10 1/s
wire N = 220, s = 10: g = 20.0000, F = 0.333083, S = 1.6539e-26 A^2/Hz, sqrt(S) = 128.6 fA/sqrt(Hz)
cavity N = 40: g = 20.0000, F = 0.250039, S = 1.2416e-26 A^2/Hz, sqrt(S) = 111.4 fA/sqrt(Hz)
barrier N = 380, Gam = 0.1: g = 20.0000, F = 0.498615, S = 2.4759e-26 A^2/Hz, sqrt(S) = 157.3 fA/sqrt(Hz)
ALL CHECKS PASSED
```
